# The Flexocoupling Stability Bound at a Ferroelectric Softening Point: a numerical check

```python
"""Stability bound for flexocoupling near a ferroelectric softening point.

Energy density of a transverse wave (P = polarization, s = u' = shear strain):
  w = a P^2/2 + g P'^2/2 + k P''^2/2 + c s^2/2 + h s'^2/2 + f s P'
Results under test (k = 0):
  h = 0: stable for all wavelengths if and only if f^2 <= c g
  h > 0: stable if and only if |f| <= sqrt(c g) + sqrt(a h)
so f^2 <= c g is the sharp bound at the softening point a -> 0.
Units: GPa, nm, C/m^2.  Then f is in V, h in nN, a in GPa m^4/C^2,
g in GPa nm^2 m^4/C^2, and f/a in nC/m.
Material parameters are rough, rounded values in the SrTiO3 regime.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0, k as k_boltzmann
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh, block_diag

c = 120.0            # shear stiffness
g = 0.1              # polarization-gradient coefficient
length_h = 0.2       # strain-gradient length
h = c * length_h**2
d_cell = 0.39        # lattice spacing
f_demo = 4.0         # hypothetical coupling above the softening bound
f_soft = np.sqrt(c * g)


def inverse_susceptibility(eps_r):
    return 1e-9 / (epsilon_0 * eps_r)


def laplacian(n_sites, spacing):
    """Positive operator D^T D, with D the periodic forward difference."""
    one = np.eye(n_sites)
    diff = (np.roll(one, 1, axis=1) - one) / spacing
    return diff.T @ diff


def chain_threshold(a, h_val, spacing, k_val=0.0, n_sites=300):
    """Smallest f making the real-space Hessian singular, and its wavenumber."""
    lap = laplacian(n_sites, spacing)
    one = np.eye(n_sites)
    pol = a * one + g * lap + k_val * lap @ lap
    # the last term only pins rigid translation of the displacement u
    ela = c * lap + h_val * lap @ lap + c * np.ones_like(one) / n_sites
    zero = np.zeros_like(one)
    coupling = np.block([[zero, lap], [lap, zero]])
    mu, vec = eigh(coupling, block_diag(pol, ela), subset_by_index=[0, 0])
    spectrum = np.abs(np.fft.rfft(vec[:n_sites, 0]))
    n_wave = int(np.argmax(spectrum))
    return -1 / mu[0], 2 * np.sin(np.pi * n_wave / n_sites) / spacing


# Equivalent forms of the flexocoupling under periodic boundaries
x = np.linspace(0, 2 * np.pi, 400, endpoint=False)
P = np.cos(x) + 0.3 * np.sin(2 * x)
dP = -np.sin(x) + 0.6 * np.cos(2 * x)
s = 0.7 * np.sin(x) - 0.2 * np.cos(2 * x)
ds = 0.7 * np.cos(x) + 0.4 * np.sin(2 * x)
form = np.mean(s * dP)
assert abs(form) > 0.1
assert np.isclose(form, -np.mean(P * ds))
assert np.isclose(form, 0.5 * np.mean(s * dP - P * ds))

# Electrostriction: no effect at zero strain, a shift of a under prestrain
Ps, es, e0, As, Bs, Qs, Cs = sp.symbols("P e e0 a b Q C")
local = As*Ps**2/2 + Bs*Ps**4/4 + Cs*es**2/2 - Qs*es*Ps**2
hess = sp.hessian(local, (Ps, es)).subs({Ps: 0, es: e0})
assert sp.simplify(hess - sp.diag(As - 2*Qs*e0, Cs)) == sp.zeros(2)

# Flexoelectric coefficient f/a from the response to a long strain wave
a_room = inverse_susceptibility(300)
a_cold = inverse_susceptibility(1e4)
lap = laplacian(400, 0.5)
u_wave = np.cos(2 * np.pi * np.arange(400) / 400)
P_resp = np.linalg.solve(a_room*np.eye(400) + g*lap, -f_soft*lap @ u_wave)
mu_numeric = P_resp[0] / (-lap @ u_wave)[0]
assert np.isclose(mu_numeric, f_soft / a_room, rtol=2e-3)

# Without strain-gradient energy: the continuum bound is independent of a
for a in (a_room, a_cold):
    fine = chain_threshold(a, 0.0, 0.02)[0]
    assert np.isclose(fine, f_soft, rtol=1e-3)

# Above the bound, a trial wave has negative energy beyond q_cut
q_cut = np.sqrt(a_room / (f_demo**2 / c - g))


def trial_energy(q):
    def density(y):
        pol, grad = np.cos(q * y), -q * np.sin(q * y)
        strain = -f_demo * grad / c
        return (a_room*pol**2 + g*grad**2 + c*strain**2)/2 + f_demo*strain*grad
    return quad(density, 0, 2 * np.pi / q)[0] * q / (2 * np.pi)


w_below, w_above = trial_energy(0.9 * q_cut), trial_energy(1.1 * q_cut)
assert w_below > 0 > w_above

# With strain-gradient energy: threshold and critical wavenumber
rows = []
for eps_r in (300, 1e4, 1e6):
    a = inverse_susceptibility(eps_r)
    f_formula = f_soft + np.sqrt(a * h)
    q_formula = (a * c / (g * h))**0.25
    f_num, q_num = chain_threshold(a, h, 2 * np.pi / q_formula / 10)
    # the finite box samples discrete wavenumbers about 3 percent apart
    assert np.isclose(f_num, f_formula, rtol=2e-3)
    assert np.isclose(q_num, q_formula, rtol=0.05)
    rows.append((eps_r, a, f_formula, f_num, 2 * np.pi / q_formula))
assert rows[0][2] > rows[1][2] > rows[2][2] > f_soft

# Modulated instability for a coupling above the softening bound
a_onset = (f_demo - f_soft)**2 / h
q_onset = np.sqrt(np.sqrt(c / g) * (f_demo - f_soft) / h)
step = 2 * np.pi / q_onset / 10
f_at_onset, q_at_onset = chain_threshold(a_onset, h, step)
assert np.isclose(f_at_onset, f_demo, rtol=2e-3)
assert np.isclose(q_at_onset, q_onset, rtol=0.05)
assert chain_threshold(1.1 * a_onset, h, step)[0] > f_demo
assert chain_threshold(0.9 * a_onset, h, step)[0] < f_demo
eps_onset = 1e-9 / (epsilon_0 * a_onset)

# Lattice discreteness, without and with elastic softening of short waves
lattice = []
h_soft = -c * d_cell**2 / 40      # stiffness reduced at the zone edge
edge_factor = 1 + h_soft * (4 / d_cell**2) / c
for a in (a_room, a_cold):
    f_lat = chain_threshold(a, 0.0, d_cell)[0]
    assert np.isclose(f_lat, np.sqrt(c * (g + a*d_cell**2/4)), rtol=1e-7)
    lattice.append(f_lat)
f_softened = chain_threshold(a_cold, h_soft, d_cell)[0]
assert np.isclose(f_softened,
                  np.sqrt(edge_factor*c*(g + a_cold*d_cell**2/4)), rtol=1e-7)
assert f_softened < f_soft

# Higher polarization-gradient energy with the same length as for strain
k_grad = g * length_h**2
f_k = chain_threshold(a_cold, h, rows[1][4] / 10, k_grad)[0]
assert f_k > rows[1][3]

# Longitudinal wave: field energy obtained by integrating Gauss's law
eps_b = 5.0
perm_b = eps_b * epsilon_0 * 1e9
y = np.linspace(0, 2 * np.pi, 4001)
field = cumulative_trapezoid(np.sin(y) / perm_b, y, initial=0)
field -= np.trapezoid(field, y) / (2*np.pi) if hasattr(np, "trapezoid") \
    else np.trapz(field, y) / (2*np.pi)
field_energy = np.mean(perm_b * field[:-1]**2 / 2)
a_depol = 1 / perm_b
assert np.isclose(field_energy, a_depol*np.mean(np.cos(y[:-1])**2)/2, rtol=1e-4)

# Cubic crystal: reduce the full tensor energy for plane waves
c11, c12, c44 = 320.0, 100.0, c
g11, g12, g44, g44p = 0.3, 0.0, 0.05, 0.05
f11, f12, f44 = 2.3, -1.1, 1.7    # arbitrary test couplings


def cubic_energy(v, n):
    U, G = np.outer(v[:3], n), np.outer(v[3:], n)
    du, dp = np.diag(U), np.diag(G)
    w = f11 * du @ dp + f12 * (du.sum()*dp.sum() - du @ dp)
    w += c11/2 * du @ du + c12/2 * (du.sum()**2 - du @ du)
    w += g11/2 * dp @ dp + g12/2 * (dp.sum()**2 - dp @ dp)
    for i, j in ((0, 1), (1, 2), (2, 0)):
        su, sg, ag = U[i, j]+U[j, i], G[i, j]+G[j, i], G[i, j]-G[j, i]
        w += c44/2*su**2 + g44/2*sg**2 + g44p/2*ag**2 + f44*su*sg
    return w


def reduced_gradient_matrix(n):
    e = np.eye(6)
    H = np.array([[cubic_energy(p + q, n) - cubic_energy(p, n)
                   - cubic_energy(q, n) for q in e] for p in e])
    return H[3:, 3:] - H[3:, :3] @ np.linalg.solve(H[:3, :3], H[:3, 3:])


c_110, g_110, g_100 = (c11 - c12)/2, (g11 - g12)/2 + g44p, g44 + g44p
M = reduced_gradient_matrix(np.array([1.0, 0, 0]))
pol = np.array([0, 1.0, 0])
assert np.allclose(M @ pol, (g_100 - f44**2/c44) * pol)
M = reduced_gradient_matrix(np.array([1.0, 1.0, 0]) / np.sqrt(2))
pol = np.array([1.0, -1.0, 0]) / np.sqrt(2)
assert np.allclose(M @ pol, (g_110 - (f11 - f12)**2/4/c_110) * pol)

# Rough sizes of prestrain and thermal-fluctuation shifts of a
Q_el, prestrain, b_quartic, temperature = 10.0, 1e-3, 7.0, 300.0
a_shift = 2 * Q_el * prestrain
kT = k_boltzmann * temperature * 1e18       # GPa nm^3
P2 = kT * quad(lambda q: q**2/(2*np.pi**2*(a_room + g*q**2)),
               0, np.pi/d_cell)[0]
a_thermal = 3 * b_quartic * P2

print("Units: [a] = GPa m^4/C^2, [g] = GPa nm^2 m^4/C^2")
print(f"shear stiffness c = {c:.0f} GPa")
print(f"gradient coefficient g = {g:.2f} [g]")
print(f"strain-gradient length = {length_h:.2f} nm; h = {h:.2f} nN")
print(f"lattice spacing d = {d_cell:.2f} nm")
print(f"softening bound sqrt(cg) = {f_soft:.3f} V")
print(f"as flexoelectric coefficient, eps_r 300: {f_soft/a_room:.2f} nC/m")
print(f"  same from long-wave response: {mu_numeric:.2f} nC/m")
print("Threshold with strain-gradient energy:")
for eps_r, a, ff, fn, period in rows:
    print(f" eps_r {eps_r:.0f}: a = {a:.3e} [a], period {period:.2f} nm")
    print(f"   threshold formula {ff:.3f} V, chain {fn:.3f} V")
print(f"Hypothetical coupling f = {f_demo:.2f} V:")
print(f" h = 0, eps_r 300: unstable for q > {q_cut:.3f} 1/nm")
print(f"   i.e. periods below {2*np.pi/q_cut:.2f} nm")
print(f" trial energy at 0.9 q_cut, P0 = 1 C/m^2: {w_below:.4f} GPa")
print(f" trial energy at 1.1 q_cut, P0 = 1 C/m^2: {w_above:.4f} GPa")
print(f" h > 0: onset a_c = {a_onset:.4f} [a], eps_r = {eps_onset:.0f}")
print(f" onset wavenumber {q_onset:.3f} 1/nm")
print(f" onset period {2*np.pi/q_onset:.2f} nm")
print(f" chain threshold at onset {f_at_onset:.3f} V")
print("Neglected effects:")
print(f" lattice, h = 0, eps_r 300: threshold {lattice[0]:.3f} V")
print(f" lattice, h = 0, eps_r 10000: threshold {lattice[1]:.3f} V")
print(f" zone-edge stiffness factor {edge_factor:.2f}, eps_r 10000:")
print(f"   threshold {f_softened:.3f} V")
print(f" P''^2 coefficient k = {k_grad:.4f} GPa nm^4 m^4/C^2")
print(f"   threshold, eps_r 10000: {f_k:.3f} V")
print(f" electrostriction Q = {Q_el:.0f} [a], prestrain {prestrain*100:.1f} %")
print(f"   shift of a: {a_shift:.4f} [a]")
print(f"   ratio to a at eps_r 10000: {a_shift/a_cold:.2f}")
print(f" quartic b = {b_quartic:.0f} GPa m^8/C^4, T = {temperature:.0f} K")
print(f"   classical mean P^2 = {P2:.4f} C^2/m^4")
print(f"   thermal shift of a: {a_thermal:.3f} [a]")
print(f"   ratio to a at eps_r 300: {a_thermal/a_room:.2f}")
print(f" depolarization, eps_b = {eps_b:.0f}: adds {a_depol:.2f} [a]")
print(f"   ratio to a at eps_r 10000: {a_depol/a_cold:.0f}")
print(f"Cubic inputs: c11 = {c11:.0f} GPa, c12 = {c12:.0f} GPa")
print(f" g11 = {g11:.2f}, g12 = {g12:.2f} [g]")
print(f" g44 = {g44:.2f}, g44' = {g44p:.2f} [g]")
print(f" [100] bound on |f44|: {np.sqrt(c44*g_100):.3f} V")
print(f" [110] bound on |f11-f12|: {2*np.sqrt(c_110*g_110):.3f} V")
print("all tests passed")
```

Printed output:

```
Units: [a] = GPa m^4/C^2, [g] = GPa nm^2 m^4/C^2
shear stiffness c = 120 GPa
gradient coefficient g = 0.10 [g]
strain-gradient length = 0.20 nm; h = 4.80 nN
lattice spacing d = 0.39 nm
softening bound sqrt(cg) = 3.464 V
as flexoelectric coefficient, eps_r 300: 9.20 nC/m
  same from long-wave response: 9.20 nC/m
Threshold with strain-gradient energy:
 eps_r 300: a = 3.765e-01 [a], period 2.02 nm
   threshold formula 4.808 V, chain 4.809 V
 eps_r 10000: a = 1.129e-02 [a], period 4.85 nm
   threshold formula 3.697 V, chain 3.697 V
 eps_r 1000000: a = 1.129e-04 [a], period 15.33 nm
   threshold formula 3.487 V, chain 3.487 V
Hypothetical coupling f = 4.00 V:
 h = 0, eps_r 300: unstable for q > 3.361 1/nm
   i.e. periods below 1.87 nm
 trial energy at 0.9 q_cut, P0 = 1 C/m^2: 0.0179 GPa
 trial energy at 1.1 q_cut, P0 = 1 C/m^2: -0.0198 GPa
 h > 0: onset a_c = 0.0598 [a], eps_r = 1888
 onset wavenumber 1.967 1/nm
 onset period 3.19 nm
 chain threshold at onset 4.000 V
Neglected effects:
 lattice, h = 0, eps_r 300: threshold 3.704 V
 lattice, h = 0, eps_r 10000: threshold 3.472 V
 zone-edge stiffness factor 0.90, eps_r 10000:
   threshold 3.293 V
 P''^2 coefficient k = 0.0040 GPa nm^4 m^4/C^2
   threshold, eps_r 10000: 3.790 V
 electrostriction Q = 10 [a], prestrain 0.1 %
   shift of a: 0.0200 [a]
   ratio to a at eps_r 10000: 1.77
 quartic b = 7 GPa m^8/C^4, T = 300 K
   classical mean P^2 = 0.0115 C^2/m^4
   thermal shift of a: 0.241 [a]
   ratio to a at eps_r 300: 0.64
 depolarization, eps_b = 5: adds 22.59 [a]
   ratio to a at eps_r 10000: 2000
Cubic inputs: c11 = 320 GPa, c12 = 100 GPa
 g11 = 0.30, g12 = 0.00 [g]
 g44 = 0.05, g44' = 0.05 [g]
 [100] bound on |f44|: 3.464 V
 [110] bound on |f11-f12|: 9.381 V
all tests passed
```
